**Decay constant of a surface state in vacuum: formula against a grid solution**

The program tests $\kappa=\sqrt{2mB/\hbar^2+q^2}$, where $\kappa$ is the decay constant of the amplitude, $B$ the distance of the state's total energy below the vacuum level, $q$ the parallel wavevector and $m$ the free-electron mass. It asserts that for $B=4$ eV the formula rounds to 1.02 Å⁻¹ at $q=0$ and to 1.31 Å⁻¹ at $q=0.82$ Å⁻¹. It solves a two-dimensional corrugated surface layer by finite differences and asserts agreement with the formula within 0.004 Å⁻¹ at four wavevectors; the largest difference in the output is 0.0009 Å⁻¹. For $k=1.2$ Å⁻¹, outside the first zone, it asserts that the decay of the lowest state follows the reduced wavevector and differs from the unreduced value by more than 0.2 Å⁻¹. This state is the one at $k=-0.436$ Å⁻¹ under another label. A state built mainly on 1.2 Å⁻¹ is not tested, and with weak corrugation it can decay much faster at these heights. For a uniform layer it asserts that the same well depth gives the same decay constant at two wavevectors, because the energy of the state rises with the wavevector. It also integrates the decay through an image potential and asserts that the result at 5 Å lies within 0.015 Å⁻¹ of the local-barrier estimate. The remaining lines estimate other neglected effects: barrier changes, thermal spread, and faster and slower Fourier components. The thermal lowering of 0.016 Å⁻¹ applies to the far tail; at 5 Å the change is smaller. The rise of 0.0036 Å⁻¹ from faster components counts one of two equal components and holds for the density averaged over the surface cell. At a fixed lateral position, the two together shift the local decay constant at 5 Å by −0.085 to +0.055 Å⁻¹.

## Numerical verification

```python
"""
Result under test: outside a surface, where the potential is flat, a state
lying B below the vacuum level has lateral Fourier components of wavevector q
whose amplitude decays as exp(-kappa z), kappa = sqrt(2 m B / hbar^2 + q^2).
For B = 4 eV: kappa = 1.02 per angstrom at q = 0, 1.31 at q = 0.82.
Symbols: B barrier from total energy (eV), q or k parallel wavevector
(1/angstrom), z height (angstrom), m free-electron mass.
On a periodic surface the smallest |k + G| present in the state governs
the far tail.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse.linalg import LinearOperator, eigsh, splu

# hbar^2 / 2m in eV angstrom^2
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e20


def kappa(barrier, q):
    """Derived decay constant of the amplitude, 1/angstrom."""
    return np.sqrt(barrier / KIN + q**2)


def grid_decay(k, barrier, period, corrugation):
    """Solve a 2D surface-layer problem on a grid at fixed total energy.

    The strength of the attractive layer is the eigenvalue. Returns the
    decay constant read from the computed amplitude, and the strength (eV).
    """
    nx, dz = 24, 0.08
    dx = period / nx
    x = dx * np.arange(nx)
    z = np.arange(-7.0, 17.0, dz)
    nz = len(z)
    lat = sp.diags([-np.ones(nx - 1), 2 * np.ones(nx), -np.ones(nx - 1)],
                   [-1, 0, 1]).astype(complex).tolil()
    lat[nx - 1, 0] = -np.exp(1j * k * period)
    lat[0, nx - 1] = -np.exp(-1j * k * period)
    ver = sp.diags([-np.ones(nz - 1), 2 * np.ones(nz), -np.ones(nz - 1)],
                   [-1, 0, 1])
    ham = KIN * (sp.kron(sp.identity(nz), lat.tocsr() / dx**2)
                 + sp.kron(ver / dz**2, sp.identity(nx)))
    ham = ham + barrier * sp.identity(nx * nz)
    lu = splu(ham.tocsc().astype(complex))
    shape = np.outer(np.exp(-z**2),
                     1 + corrugation * np.cos(2 * np.pi * x / period))
    root = np.sqrt(shape).ravel()

    def apply(v):
        return root * lu.solve((root * v.ravel()).astype(complex))

    size = nx * nz
    op = LinearOperator((size, size), matvec=apply, dtype=complex)
    start = np.random.default_rng(1).normal(size=size).astype(complex)
    val, vec = eigsh(op, k=1, which="LA", v0=start)
    psi = lu.solve((root * vec[:, 0]).astype(complex)).reshape(nz, nx)
    rms = np.sqrt(np.mean(np.abs(psi)**2, axis=1))
    far = (z > 6.0) & (z < 9.0)
    slope = -np.polyfit(z[far], np.log(rms[far]), 1)[0]
    return slope, 1 / float(np.real(val[0]))


# Inputs
B = 4.0
q = 0.82
cubic = 5.43
period = cubic / np.sqrt(2)
edge = np.pi / period
k0, k1 = kappa(B, 0.0), kappa(B, q)
gain = k1 - k0
par_energy = KIN * q**2
assert round(k0, 2) == 1.02 and round(k1, 2) == 1.31
assert round(edge, 2) == 0.82

print(f"hbar^2/2m = {KIN:.4f} eV angstrom^2")
print(f"barrier B = {B:.2f} eV; parallel wavevector q = {q:.2f} 1/angstrom")
print(f"2mB/hbar^2 = {B / KIN:.4f} 1/angstrom^2")
print(f"q^2 = {q**2:.4f} 1/angstrom^2")
print(f"sum = {B / KIN + q**2:.4f} 1/angstrom^2")
print(f"kappa at q=0: {k0:.4f} 1/angstrom = {10 * k0:.2f} 1/nm")
print(f"kappa at q=0.82: {k1:.4f} 1/angstrom = {10 * k1:.2f} 1/nm")
print(f"increase of kappa = {gain:.4f} 1/angstrom")
print(f"parallel kinetic energy = {par_energy:.3f} eV")
print(f"effective barrier = {B + par_energy:.3f} eV")
print(f"cubic lattice constant (rough) = {cubic:.2f} angstrom")
print(f"chain period = {period:.3f} angstrom")
print(f"zone edge along chains = {edge:.4f} 1/angstrom")
print(f"density fall per angstrom, q=0: factor {np.exp(2 * k0):.2f}")
print(f"density fall per angstrom, q=0.82: factor {np.exp(2 * k1):.2f}")
height = 5.0
print(f"height for comparisons = {height:.1f} angstrom")
print(f"density ratio (q=0.82)/(q=0) there, equal start: "
      f"{np.exp(-2 * gain * height):.4f}")

# Grid solution against the formula; finite steps cost about 0.001
print("Corrugated layer on a grid, B = 4 eV (all in 1/angstrom):")
G = 2 * np.pi / period
for k in (0.0, 0.4, edge, 1.2):
    reduced = min(abs(k + n * G) for n in (-1, 0, 1))
    found, _ = grid_decay(k, B, period, 0.5)
    expected = kappa(B, reduced)
    assert abs(found - expected) < 0.004, (k, found, expected)
    print(f" k={k:.3f} smallest|k+G|={reduced:.3f} "
          f"grid={found:.4f} formula={expected:.4f}")
unreduced = kappa(B, 1.2)
assert abs(found - unreduced) > 0.2
print(f" formula with unreduced k=1.2 would give {unreduced:.4f}")

# Uniform well of fixed depth: energy rises with k, decay stays the same
k_uni = 0.6
B_uni = B - KIN * k_uni**2
slope_a, depth_a = grid_decay(0.0, B, period, 0.0)
slope_b, depth_b = grid_decay(k_uni, B_uni, period, 0.0)
assert abs(depth_a / depth_b - 1) < 2e-3
assert abs(slope_a - slope_b) < 0.004
print("Uniform layer, same depth at both wavevectors:")
print(f" k=0.0: B={B:.3f} eV, depth={depth_a:.3f} eV, "
      f"grid kappa={slope_a:.4f} 1/angstrom")
print(f" k={k_uni:.1f}: B={B_uni:.3f} eV, depth={depth_b:.3f} eV, "
      f"grid kappa={slope_b:.4f} 1/angstrom")

# Image potential of a dielectric half-space, no tip
eps = 12.0
image = (const.e / (16 * np.pi * const.epsilon_0) * 1e10
         * (eps - 1) / (eps + 1))
print("Neglected effects:")
print(f" image lowering at 5 angstrom (rough permittivity {eps:.0f}): "
      f"{image / height:.3f} eV")
for wave in (0.0, q):
    def riccati(z, u, wave=wave):
        return u**2 - ((B - image / z) / KIN + wave**2)

    z_far = 60.0
    sol = solve_ivp(riccati, (z_far, height),
                    [kappa(B - image / z_far, wave)],
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    with_image = sol.y[0, -1]
    local = kappa(B - image / height, wave)
    # the local estimate omits the slope of the barrier
    assert abs(with_image - local) < 0.015
    print(f" q={wave:.2f}: decay with image={with_image:.4f}, "
          f"local estimate={local:.4f} 1/angstrom")

for change in (-0.5, 0.5):
    print(f" barrier change {change:+.1f} eV: kappa at q=0.82 = "
          f"{kappa(B + change, q):.4f} 1/angstrom")

temperature, mass_ratio = 300.0, 0.1
kT = const.k * temperature / const.e
dk = np.sqrt(mass_ratio * kT / KIN)
print(f" kT at {temperature:.0f} K = {kT:.4f} eV")
print(f" wavevector spread (band mass {mass_ratio:.1f} m) = "
      f"{dk:.4f} 1/angstrom")
print(f" far-tail kappa lowered by that spread: {k1 - kappa(B, q - dk):.4f} "
      f"1/angstrom")

# One of the two next components across the chains, cell-averaged density
across = np.sqrt(3) * period
k2 = kappa(B, np.hypot(q, 2 * np.pi / across))
relative = 0.5
weight = relative**2 * np.exp(-2 * (k2 - k1) * height)
mean_decay = (k1 + weight * k2) / (1 + weight)
print(f" period across chains = {across:.3f} angstrom")
print(f" kappa of next component = {k2:.4f} 1/angstrom")
print(f" rise of cell-averaged kappa at 5 angstrom (one component, amplitude {relative:.1f}): "
      f"{mean_decay - k1:.4f} 1/angstrom")

for part in (0.1, 0.01):
    print(f" q=0 admixture of amplitude {part:.2f} takes over at "
          f"{np.log(1 / part) / gain:.1f} angstrom")

print("verified")
```

Printed output:

```
hbar^2/2m = 3.8100 eV angstrom^2
barrier B = 4.00 eV; parallel wavevector q = 0.82 1/angstrom
2mB/hbar^2 = 1.0499 1/angstrom^2
q^2 = 0.6724 1/angstrom^2
sum = 1.7223 1/angstrom^2
kappa at q=0: 1.0246 1/angstrom = 10.25 1/nm
kappa at q=0.82: 1.3124 1/angstrom = 13.12 1/nm
increase of kappa = 0.2877 1/angstrom
parallel kinetic energy = 2.562 eV
effective barrier = 6.562 eV
cubic lattice constant (rough) = 5.43 angstrom
chain period = 3.840 angstrom
zone edge along chains = 0.8182 1/angstrom
density fall per angstrom, q=0: factor 7.76
density fall per angstrom, q=0.82: factor 13.80
height for comparisons = 5.0 angstrom
density ratio (q=0.82)/(q=0) there, equal start: 0.0563
Corrugated layer on a grid, B = 4 eV (all in 1/angstrom):
 k=0.000 smallest|k+G|=0.000 grid=1.0243 formula=1.0246
 k=0.400 smallest|k+G|=0.400 grid=1.0996 formula=1.0999
 k=0.818 smallest|k+G|=0.818 grid=1.3103 formula=1.3112
 k=1.200 smallest|k+G|=0.436 grid=1.1134 formula=1.1137
 formula with unreduced k=1.2 would give 1.5779
Uniform layer, same depth at both wavevectors:
 k=0.0: B=4.000 eV, depth=8.168 eV, grid kappa=1.0243 1/angstrom
 k=0.6: B=2.628 eV, depth=8.166 eV, grid kappa=1.0242 1/angstrom
Neglected effects:
 image lowering at 5 angstrom (rough permittivity 12): 0.609 eV
 q=0.00: decay with image=0.9508, local estimate=0.9434 1/angstrom
 q=0.82: decay with image=1.2544, local estimate=1.2499 1/angstrom
 barrier change -0.5 eV: kappa at q=0.82 = 1.2614 1/angstrom
 barrier change +0.5 eV: kappa at q=0.82 = 1.3614 1/angstrom
 kT at 300 K = 0.0259 eV
 wavevector spread (band mass 0.1 m) = 0.0260 1/angstrom
 far-tail kappa lowered by that spread: 0.0161 1/angstrom
 period across chains = 6.650 angstrom
 kappa of next component = 1.6171 1/angstrom
 rise of cell-averaged kappa at 5 angstrom (one component, amplitude 0.5): 0.0036 1/angstrom
 q=0 admixture of amplitude 0.10 takes over at 8.0 angstrom
 q=0 admixture of amplitude 0.01 takes over at 16.0 angstrom
verified
```
